# Finite Contacts in van der Pauw Measurements on a Disc

On a 5 mm disc with four equal, evenly spaced edge contacts, each 0.5 mm long, the size of the contacts changes a van der Pauw resistivity by less than 0.4 %. In a weak magnetic field the same contacts make the Hall voltage 8 % too small, so the carrier density comes out too high and the mobility too low. A good resistivity value is therefore no evidence that the contacts are small enough for a Hall measurement. To see why, we solve Laplace's equation for the disc, first by hand with one wide contact and then for any four arcs.

## The problem on the edge

A uniform, isotropic thin disc has radius $a=D/2$, thickness $t$, resistivity $\rho$ and sheet resistance $R_s=\rho/t$. Contacts 1 to 4 are centred at $\theta=0,\pi/2,\pi,3\pi/2$. Each is an ideal metal arc of length $d$, hence of half-angle $\delta=d/(2a)=d/D$. The rest of the edge is insulating.

The magnetic field $B$ points along $\hat z$. Holes drift with $\mathbf v=\mu(\mathbf E+\mathbf v\times\mathbf B)$. Since $\mathbf v\times\mathbf B=-B\,\hat z\times\mathbf v$, the sheet current density $\mathbf J$ obeys

$$\mathbf E=R_s(\mathbf J+\beta\,\hat z\times\mathbf J),\qquad \beta=\mu B .$$

For electrons $\beta=-\mu B$. In a steady state $\nabla\cdot\mathbf J=0$ and $\nabla\times\mathbf E=0$. The curl of $\hat z\times\mathbf J$ is $\hat z\,\nabla\cdot\mathbf J=0$, so $\mathbf J$ is curl-free too. Hence $\mathbf J=-\nabla\chi$ with $\nabla^2\chi=0$, even in a magnetic field.

Let $j(\theta)$ be the current entering per radian, so that $a\,\partial_r\chi=j$ at the edge. The harmonic $(r/a)^n\cos n\theta$ has $a\,\partial_r\chi=n\cos n\theta$ there, so each Fourier component of $j$ is divided by $n$:

$$\chi(\theta)=\frac1\pi\int\sum_{n\ge1}\frac{\cos n(\theta-\theta')}{n}\,j(\theta')\,d\theta'
=-\frac1\pi\int\ln\left|2\sin\frac{\theta-\theta'}2\right|j(\theta')\,d\theta'.$$

The sum is the real part of $-\ln(1-e^{i(\theta-\theta')})$. An additive constant is free.

The electric potential $\phi$ satisfies $\partial_\theta\phi=-aE_\theta$. With $J_\theta=-\chi'/a$ and $J_r=-j/a$, this is $R_s(\chi'+\beta j)$. Therefore

$$\phi=R_s(\chi+\beta Q),\qquad Q(\theta)=\int^\theta j\,d\theta' ,$$

where the integral starts just before contact 1. The task is to find the $j$ that makes $\phi$ constant on each contact.

## Point contacts

Send $I$ into contact 1 and out of contact 2, with $\beta=0$:

$$\chi(\theta)=-\frac I\pi\left[\ln\left|2\sin\frac\theta2\right|-\ln\left|2\sin\frac{\theta-\pi/2}2\right|\right].$$

At contact 4 the two sines, doubled, are $\sqrt2$ and $2$, so $\chi_4=I\ln2/(2\pi)$. At contact 3 they are interchanged, so $\chi_3=-\chi_4$. Hence

$$R=\frac{V_4-V_3}{I}=\frac{\ln2}{\pi}R_s .$$

For the Hall voltage, send $I$ from 1 to 3. By symmetry $\chi_2=\chi_4$, while $Q=I$ at contact 2 and $Q=0$ at contact 4. Thus $V_H=V_2-V_4=\beta R_sI$. These are the ideal readings against which errors are measured.

## One wide contact: resistivity

Now widen contact 1. Put $\theta=\delta x$ with $|x|<1$, and write

$$j\,d\theta=\frac{a_0+a_1x}{\sqrt{1-x^2}}\,dx .$$

We need the potential of each term. With $x=\cos\tau$ and $x'=\cos\tau'$, adding the logarithmic series for $\tau-\tau'$ and $\tau+\tau'$ gives

$$\ln|x-x'|=-\ln2-2\sum_{n\ge1}\frac{\cos n\tau\cos n\tau'}n .$$

For the Chebyshev polynomials $T_n(\cos\tau)=\cos n\tau$ it follows that

$$\int_{-1}^1\frac{T_n(x')\ln|x-x'|}{\sqrt{1-x'^2}}dx'=
\begin{cases}-\pi\ln2,&n=0\\-\pi T_n(x)/n,&n\ge1.\end{cases}$$

So $a_0$ produces a constant potential and $a_1$ contributes $a_1x$ to $\chi$. The total current fixes $a_0=I/\pi$.

The sink at contact 2 produces the slope $g=(I/2\pi)\cot(-\pi/4)=-I/2\pi$ at contact 1. A constant potential requires $a_1+g\delta=0$, so $a_1=I\delta/2\pi$: more current enters on the side facing the sink. The moments of the inflow are

$$\int\theta j\,d\theta=\frac{\pi\delta a_1}{2}=\frac{I\delta^2}4,\qquad
\int\theta^2j\,d\theta=\frac{\pi\delta^2a_0}{2}=\frac{I\delta^2}2 .$$

Terms in $T_2$ have coefficients of order $\delta^2$ and change these moments at order $\delta^4$.

A unit inflow at angle $u$ on contact 1 contributes to $(V_4-V_3)/R_s$ the amount

$$w(u)=-\frac1\pi\left[\ln\left|2\sin\frac{3\pi/2-u}{2}\right|-\ln\left|2\sin\frac{\pi-u}{2}\right|\right],$$

whose derivatives at $u=0$ are

$$w'=\frac{\cot(3\pi/4)-\cot(\pi/2)}{2\pi}=-\frac1{2\pi},\qquad w''=\frac{2-1}{4\pi}=\frac1{4\pi}.$$

The Taylor series of $w$ then gives

$$\frac{\Delta R}{R_s}=-\frac1{2\pi}\frac{\delta^2}4+\frac12\frac1{4\pi}\frac{\delta^2}2=-\frac{\delta^2}{16\pi},\qquad
\frac{\Delta R}{R}=-\frac{\delta^2}{16\ln2}.$$

The error is quadratic because the spread current has no first moment of order $\delta$. The first moment that does exist is induced by the sink and is already of order $\delta^2$.

## One wide contact: Hall voltage

Widen contact 2 instead, and send $I$ from 1 to 3. Without the metal, $\chi=(I/\pi)\ln\cot(\theta/2)$, with slope $-I/\pi$ at $\theta=\pi/2$. The metal shorts this field. Its net current is zero, so $a_0=0$ and $a_1=I\delta/\pi$. With $u=\theta-\pi/2$,

$$Q=I+\int_{-\delta}^{u}j\,du'=I-\frac I\pi\sqrt{\delta^2-u^2}.$$

Current leaves the disc at the upstream half of the contact, runs through the metal, and returns downstream.

To first order in $\beta$, an extra inflow with zero net current must make $\chi+\beta Q$ constant. It contains only $T_n$ with $n\ge1$, whose own potentials average to zero with weight $1/(\pi\sqrt{1-x^2})$, at leading order in $\delta$. The contact therefore takes the weighted average of $\beta R_sQ$. The average of $\sqrt{\delta^2-u^2}$ is $(\delta/\pi)\int_{-1}^1dx=2\delta/\pi$, so

$$V_H=\beta R_sI\left(1-\frac{2\delta}{\pi^2}\right).$$

The shunted current does not contribute fully to the Hall voltage, and it is proportional to the contact length. That makes the error linear.

## The general algorithm

For any four arcs with half-angles $\delta_c$ and centres $\theta_c$:

1. On each contact set $\theta=\theta_c+\delta_cx$ and $j\,d\theta=\sum_{n=0}^{N-1}a_{cn}T_n(x)\,dx/\sqrt{1-x^2}$.
2. Choose the points $x_m=\cos[(m+\tfrac12)\pi/N]$, $m=0,\dots,N-1$.
3. At each point require $\chi+\beta Q-V_c/R_s=0$. For a contact acting on itself, split the kernel into $\ln|x-x'|$, integrated by the formula above, and the smooth remainder $\ln|2\sin(\delta_c(x-x')/2)|-\ln|x-x'|$. Integrate the remainder, and the kernels between different contacts, by $\int f\,dx/\sqrt{1-x^2}\approx(\pi/N)\sum_mf(x_m)$.
4. For $Q$, integrate each term from $-1$ to $x=\cos\tau$. This gives $\pi-\tau$ for $n=0$ and $-\sin(n\tau)/n$ for $n\ge1$. Add $\pi a_{c'0}$ for every earlier contact $c'$.
5. Impose the four net currents, $\pi a_{c0}=I_c$, with $\sum_cI_c=0$.

There are $4N$ potential equations and four current equations for $4N$ coefficients and four voltages. Solve once for each current pattern. At $\beta=0$ the voltages give $R$. For the Hall voltage, take half the difference between the readings at $+\beta$ and $-\beta$, which removes any field-even part. The inverse square root built into $j$ is the true end singularity only at $\beta=0$; in a field the exponents become $-\tfrac12\pm\arctan(\beta)/\pi$. The method converges well for $|\beta|\lesssim1$ but slowly beyond: at $d/D=0.1$ and $\beta=5$, $N=128$ gives a Hall error of $-2.55\,\%$ where the true value is $-2.24\,\%$.

## Four equal contacts: resistivity

Symmetry now permits a formula. Let $r_d$ be the voltage of contact 1 per unit current for the pattern $(1,0,-1,0)$, and $r_q$ that for $(1,-1,1,-1)$. Since

$$(1,-1,0,0)=\tfrac12(1,0,-1,0)-\tfrac12(0,1,0,-1)+\tfrac12(1,-1,1,-1),$$

we have $V_4=(r_d-r_q)/2$ and $V_3=-V_4$ per unit current, so $R=r_d-r_q$.

For $r_d$, the diameter through contacts 2 and 4 is at zero potential. With $z=re^{i\theta}/a$, the map $s=2iz/(z^2-1)$ takes the half disc containing contact 1 to a half-plane. It gives $s=1/\sin\theta$ on the arc and $|s|\le1$ on the diameter. Contact 1 becomes $|s|>1/\sin\delta$; the diameter and the adjoining halves of contacts 2 and 4 become $|s|<1/\cos\delta$. Put $\sigma=s\cos\delta$ and $k=\tan\delta$. The integral

$$F=\int_0^\sigma\frac{d\sigma'}{\sqrt{(1-\sigma'^2)(1-k^2\sigma'^2)}}$$

maps the half-plane to a rectangle with electrodes of width $2K$ at distance $K_c$. Here $K(k)=\int_0^{\pi/2}dp/\sqrt{1-k^2\sin^2p}$ and $K_c=K(\sqrt{1-k^2})$. Thus $r_d=R_sK_c/(2K)$.

For $r_q$, the radii at $\pm\pi/4$ are at zero potential. Squaring $z$ opens this sector into a half disc with a contact of half-angle $2\delta$ and a grounded diameter. The same formula holds with $k=\sin2\delta$.

To expand, let $m=k^2$ and $\ln q=-\pi K_c/K$. Both $K$ and $K_c$ satisfy $[m(1-m)y']'=y/4$, so $m(1-m)(KK_c'-K_cK')$ is constant, primes being $d/dm$. The limits $K\to\pi/2$ and $K_c\to\ln(4/k)$ fix it at $-\pi/4$. With $K=(\pi/2)(1+m/4+9m^2/64+\dots)$,

$$\frac{d\ln q}{dm}=\frac{\pi^2}{4m(1-m)K^2}=\frac1m+\frac12+\frac{13m}{32}+\dots,$$

$$\ln q=\ln\frac m{16}+\frac m2+\frac{13m^2}{64}+\dots$$

Now $R=(R_s/2\pi)[\ln q(\sin2\delta)-\ln q(\tan\delta)]$. The three differences are

- $\ln(4\cos^4\delta)=2\ln2-2\delta^2-\delta^4/3$,
- $\tfrac12(\sin^22\delta-\tan^2\delta)=\tfrac32\delta^2-3\delta^4$,
- $\tfrac{13}{64}(16-1)\delta^4=\tfrac{195}{64}\delta^4$.

Their sum is $2\ln2-\delta^2/2-55\delta^4/192$. Relative to the ideal reading, the resistivity error is

$$e_\rho=-\frac{\delta^2}{4\ln2}-\frac{55\,\delta^4}{384\ln2}+\dots$$

The leading term is four times the one-contact result. In the opposite limit, $\delta\to\pi/4$, the contacts meet. Both moduli tend to 1, $r_d$ and $r_q$ vanish, and the error tends to $-100\,\%$, but only logarithmically: at $\pi/4-\delta=10^{-3}$ the elliptic formulas give $-61\,\%$.

## Four equal contacts: Hall voltage

Let problem 1 drive unit current from 1 to 3 in the field, and problem 2 drive it from 2 to 4 without field. Multiply $\phi_1$ by $j_2$ and integrate round the edge:

$$V_H=\oint\phi_1j_2\,d\theta=R_s\oint\chi_1j_2\,d\theta+\beta R_s\oint Q_1j_2\,d\theta .$$

The kernel is symmetric, so the first integral equals $\oint\chi_2j_1\,d\theta$. This vanishes because $\chi_2$ has the same constant value on contacts 1 and 3. To first order in $\beta$, $Q_1$ may be taken at zero field.

Let $j(u)$ be the inflow density on a current contact, and $h(u)$ the current diverted through a voltage contact at distance $u$ from its centre. On contact 2, $Q_1=1-h$, which gives $1-L$ with $L=\int hj\,du$. On contact 4, $Q_1=h$ and $j_2=-j$, which gives $-L$. On contacts 1 and 3, integration by parts gives $-L$ each. Hence $V_H=\beta R_s(1-4L)$ per unit current.

The derivative of $F$ along the edge gives the densities. Write $s_0=\sin\delta$, $c_0=\cos\delta$, $C=c_0/[2K(\tan\delta)]$ and $\sin u=s_0x$. Then

$$j\,du=\frac{C\,dx}{\sqrt{(1-x^2)(c_0^2-s_0^2x^2)}},$$

$$h=Cs_0\int_x^1\frac{y\,dy}{\sqrt{(1-y^2)(1-s_0^2y^2)(c_0^2-s_0^2y^2)}},$$

the second for $x\ge0$, with $h$ even. Expanding to relative order $\delta^2$,

$$h=Cs_0\sqrt{1-x^2}\left(1+\frac{7\delta^2}6+\frac{\delta^2x^2}3\right),\quad
j\,du=\frac{C\,dx}{\sqrt{1-x^2}}\left(1+\frac{\delta^2}2+\frac{\delta^2x^2}2\right).$$

The square roots cancel in the product, and

$$L=C^2s_0\int_{-1}^1\left(1+\frac{5\delta^2}3+\frac{5\delta^2x^2}6\right)dx=2C^2s_0\left(1+\frac{35\delta^2}{18}\right).$$

With $C^2=(1-3\delta^2/2)/\pi^2$ and $s_0=\delta(1-\delta^2/6)$, the weak-field Hall error is

$$e_H=-4L=-\frac{8\delta}{\pi^2}\left(1+\frac{5\delta^2}{18}+\dots\right).$$

The collocation algorithm with $N=64$ and $\beta=\pm0.001$ shows both laws:

| $d/D$ | $e_\rho$ (%) | $e_H$ (%) |
|---|---:|---:|
| 0.200 | −1.477 | −16.40 |
| 0.100 | −0.363 | −8.13 |
| 0.050 | −0.090 | −4.06 |
| 0.025 | −0.023 | −2.03 |

Halving the contacts divides the first error by about four and the second by about two.

## A GaAs epilayer

Take an n-type GaAs layer at 300 K with rough typical values $n=10^{17}$ cm$^{-3}$, Hall mobility 4500 cm²/Vs and $t=2$ µm. Let $D=5$ mm, $d=0.5$ mm, $I=1$ mA and $B=0.3$ T, so $\delta=0.1$ and $\mu B=0.135$. Then

$$\rho=\frac1{ne\mu}=0.01387\ \Omega\,\mathrm{cm},\qquad R_s=\frac\rho t=69.35\ \Omega .$$

The elliptic formulas give $r_d/R_s=1.17234$ and $r_q/R_s=0.95250$. Their difference, times $R_sI$, is 15.25 mV, against the ideal 15.30 mV. The apparent resistivity is 0.01382 Ω cm.

The ideal Hall voltage is $-0.135\times69.35\ \Omega\times1$ mA $=-9.36$ mV. Collocation with $N=128$ at this field gives $-8.61$ mV, an error of $-8.08\,\%$; the weak-field value is $-8.13\,\%$. The apparent density is $10^{17}/(1-0.0808)=1.088\times10^{17}$ cm$^{-3}$. The apparent mobility is

$$4500\times\frac{1-0.0808}{1-0.0036}\approx4150\ \mathrm{cm^2/Vs},$$

which is 7.7 % low. For this disc, with four equal ideal arcs and weak field, the leading laws allow a 1 % resistivity error at $d=833$ µm, but a 1 % Hall error at only 62 µm.

Real contacts are not ideal. For metal covering the side face of the layer, of height $t$, a contact resistivity $\rho_c$ adds $(\rho_c/t)(j/a)$ to $\phi$ in the contact equation; metal on the top surface gives a different term. A rough $\rho_c=10^{-5}$ Ω cm² changes the computed errors to $-0.32\,\%$ and $-7.56\,\%$. Pads that reach inward from the edge need a separate calculation. Surface depletion is a separate error, here of a size similar to the Hall error: a rough 0.7 V barrier and relative permittivity 12.9 give a depletion width $\sqrt{2\varepsilon V/(en)}=0.10$ µm, or 5 % of the layer. This lowers the measured sheet density and partly hides the contact error in the density. It also raises the apparent resistivity by about the same factor, so it cancels in the mobility, whose contact error remains. Finally, $n$ here means $1/(e|R_H|)$, with $R_H$ the Hall coefficient. The true density is larger by the Hall scattering factor, which is 1.18 for nondegenerate carriers scattered by acoustic phonons. That value indicates the size of the correction; it is not a prediction for GaAs, where other scattering also acts.
